# Effective width of band-to-band tunnelling in a one-sided abrupt junction: verification in Python

```python
# Result under test: for local generation G = A F^2 exp(-B/F) in the linear field
# F(x) = Fm (1 - x/W) of a one-sided abrupt junction, the effective width
# Weff = (integral of G dx) / G(Fm) equals W exp(b) E4(b), with b = B/Fm.
# It lies between W/(b+4) and W/b, and tends to W Fm/B when b is large.
# Fm: peak field, W: depletion width, A and B: two-band tunnelling constants,
# E4: exponential integral of order 4. Internal units are SI.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.special import expn

q, hbar, m0 = const.e, const.hbar, const.m_e
pi = np.pi


def gauss(low, high, count):
    nodes, weights = np.polynomial.legendre.leggauss(count)
    half = 0.5 * (high - low)
    return low + half * (nodes + 1), half * weights


def kane_B(mass, gap, hb=hbar, charge=q):
    return pi * np.sqrt(mass) * gap**1.5 / (2 * hb * charge)


def kane_A(mass, gap):
    return q**2 * np.sqrt(mass / gap) / (2 * pi**3 * hbar**2)


def width_ratio(b, power=2):
    """Weff/W by quadrature of the definition, for prefactor F**power."""
    def relative_generation(y):
        return (1 - y)**power * np.exp(-b * y / (1 - y))
    return quad(relative_generation, 0, 1, epsabs=0, epsrel=1e-10, limit=300)[0]


# Rough typical GaAs values and chosen junction parameters
gap_eV, m_electron, m_light, m_heavy = 1.42, 0.067, 0.08, 0.5
m_hole_dos, eps_r, temperature = 0.53, 12.9, 300.0
donors, acceptors, Fm = 1e24, 2e25, 1e8
gap = gap_eV * q
mr = m0 * m_electron * m_light / (m_electron + m_light)
eps = eps_r * const.epsilon_0
W = eps * Fm / (q * donors)
Vt = Fm * W / 2
A, B = kane_A(mr, gap), kane_B(mr, gap)
b = B / Fm

# Field profile from a finite-difference solution of Poisson's equation
cells = 400
h = W / cells
laplacian = (np.diag(-2 * np.ones(cells - 1)) + np.diag(np.ones(cells - 2), 1)
             + np.diag(np.ones(cells - 2), -1))
source = -q * donors / eps * h**2 * np.ones(cells - 1)
source[-1] -= Vt
potential = np.concatenate(([0.0], np.linalg.solve(laplacian, source), [Vt]))
midpoints = (np.arange(cells) + 0.5) * h
assert np.allclose(np.diff(potential) / h, Fm * (1 - midpoints / W),
                   rtol=0, atol=1e-6 * Fm)

# Exponent and unit prefactor from the time-dependent two-level problem
# in units hbar = charge = field = band velocity = 1
half_gap, t_end = 1.0, 30.0


def two_level(t):
    return np.array([[t, half_gap], [half_gap, -t]], dtype=complex)


start = np.linalg.eigh(two_level(-t_end))[1][:, 0]
motion = solve_ivp(lambda t, c: -1j * (two_level(t) @ c), (-t_end, t_end), start,
                   method="DOP853", rtol=1e-9, atol=1e-11)
upper = np.linalg.eigh(two_level(t_end))[1][:, 1]
transfer = abs(np.vdot(upper, motion.y[:, -1]))**2
transfer_formula = np.exp(-kane_B(half_gap / 2, 2 * half_gap, 1.0, 1.0))
assert abs(transfer / transfer_formula - 1) < 2e-3

# Uniform-field generation from an explicit sum over transverse momentum
theta, theta_w = gauss(-pi / 2, pi / 2, 80)
k_nodes, k_weights = gauss(0, 1.5 * np.sqrt(mr * gap) / hbar, 120)
generation_sum = 0.0
for k, weight in zip(k_nodes, k_weights):
    edge = 0.5 * np.sqrt(gap**2 + gap * (hbar * k)**2 / mr)
    energy = edge * np.sin(theta)
    decay = np.sqrt(mr * (gap**2 - 4 * energy**2) / (gap * hbar**2) + k**2)
    action = 2 / (q * Fm) * np.sum(theta_w * decay * edge * np.cos(theta))
    generation_sum += weight * k / (2 * pi) * np.exp(-action)
generation_sum *= q * Fm / (pi * hbar)
G_peak = A * Fm**2 * np.exp(-b)
assert abs(generation_sum / G_peak - 1) < 1e-3

# Effective width: closed form, bounds, expansion and origin of the correction
for trial in (0.5, 2.0, 5.0, b, 50.0, 200.0):
    ratio = width_ratio(trial)
    assert abs(ratio / (np.exp(trial) * expn(4, trial)) - 1) < 1e-7
    assert 1 / (trial + 4) < ratio < 1 / trial
big = 400.0
correction_F2 = big * (1 - big * width_ratio(big, 2))
correction_F0 = big * (1 - big * width_ratio(big, 0))
assert abs(correction_F2 - 4) < 0.06   # next term of the series is -20/b
assert abs(correction_F0 - 2) < 0.06   # next term of the series is -6/b
third = big**3 * (width_ratio(big) - 1 / big + 4 / big**2)
assert abs(third - 20) < 0.5           # next term of the series is -120/b


def local_generation(x):
    field = Fm * (1 - x / W)
    return A * field**2 * np.exp(-B / field)


step = 1e-5 * W
slope = (np.log(local_generation(step)) - np.log(local_generation(-step))) / (2 * step)
assert abs(slope * W / (-(b + 2)) - 1) < 1e-5
generated = quad(local_generation, 0, W, epsabs=0, epsrel=1e-10)[0]
J_local = q * generated
W_exact = generated / G_peak
W_lead = W * Fm / B
assert abs(W_exact / (W * np.exp(b) * expn(4, b)) - 1) < 1e-7
inside = quad(local_generation, 0, W_exact, epsabs=0, epsrel=1e-10)[0] / generated


# Nonlocal WKB current per unit starting energy in the curved one-sided potential,
# without the potential drop in the p+ layer
def path_spectrum(start_energy, drop):
    depth = np.asarray(start_energy)[:, None] + gap / 2 * (1 + np.sin(theta))
    force = q * Fm * np.sqrt(1 - depth / drop)
    action = np.sqrt(mr) * gap**1.5 / hbar * ((np.cos(theta)**2 / force) @ theta_w)
    spread = hbar / 2 * np.sqrt(gap / mr) * ((1 / force) @ theta_w)
    return q / (4 * pi**2 * hbar * spread) * np.exp(-action)


def nonlocal_current(low, high, drop):
    nodes, weights = gauss(low, high, 300)
    return np.sum(weights * path_spectrum(nodes, drop))


drop = q * Vt
path = gap / (q * Fm)
J_path = nonlocal_current(0, drop - gap, drop)
W_path = J_path / (path_spectrum([0.0], drop)[0] * q * Fm)
x_mid = W * (1 - np.sqrt(1 - gap / (2 * drop)))
J_mid = q * quad(local_generation, x_mid, W, epsabs=0, epsrel=1e-10)[0]
assert abs(J_path / J_mid - 1) < 0.3   # midgap-point rule omits the field's variation along a path
stretch = 300.0                       # same peak field, much wider junction
wide = nonlocal_current(0, stretch * drop - gap, stretch * drop) / (stretch * J_local)
wide_loss = path / (2 * stretch * W_exact)
assert abs((1 - wide) / wide_loss - 1) < 0.02

# Degenerate carriers: zero-temperature Fermi depths and blocked energy windows
fermi_n = hbar**2 * (3 * pi**2 * donors)**(2 / 3) / (2 * m_electron * m0)
fermi_p = hbar**2 * (3 * pi**2 * acceptors)**(2 / 3) / (2 * m_hole_dos * m0)
blocked_p = nonlocal_current(0, fermi_p, drop) / J_path
blocked_n = nonlocal_current(drop - gap - fermi_n, drop - gap, drop) / J_path
bias = Vt - (gap + fermi_n + fermi_p) / q

# Local estimate of trap-assisted tunnelling, with the electron mass for both carriers:
# tunnelling from the trap level itself or after a thermal lift over part of the barrier
n_i, lifetime = 2e12, 1e-9            # rough values, midgap trap
trap_depth = gap / 2
lift = trap_depth / (const.k * temperature)
part, part_w = gauss(0, 1, 200)
x_nodes, x_weights = gauss(0, W, 200)
field_nodes = Fm * (1 - x_nodes / W)
barrier = 4 / 3 * np.sqrt(2 * m_electron * m0 * trap_depth**3) / (q * hbar * field_nodes)
enhancement = lift * (np.exp(lift * part - barrier[:, None] * part**1.5) @ part_w)
J_thermal = q * n_i * W / (2 * lifetime)
J_trap = q * n_i / (2 * lifetime) * np.sum(x_weights * (1 + enhancement))

# Impact ionization by an electron whose tunnelling path starts at the junction edge,
# with an assumed threshold of one gap of energy gained after tunnelling
x_start = W * (1 - np.sqrt(1 - 2 * gap / drop))
ion_pre, ion_field, ion_power = 3e7, 6.85e7, 1.6   # rough coefficients
ionizations = quad(lambda x: ion_pre * np.exp(-(ion_field / (Fm * (1 - x / W)))**ion_power),
                   x_start, W)[0]


def relative_local_current(mass, new_gap):
    new_b = kane_B(mass, new_gap) / Fm
    return q * kane_A(mass, new_gap) * Fm**2 * W * expn(4, new_b) / J_local


mr_heavy = m0 * m_electron * m_heavy / (m_electron + m_heavy)
heavy_share = relative_local_current(mr_heavy, gap)
narrowing, warming, gap_slope = 0.05, 50.0, 0.45e-3    # eV, K, eV/K, rough
narrow_factor = relative_local_current(mr, gap - narrowing * q)
warm_factor = relative_local_current(mr, gap - warming * gap_slope * q)

print(f"GaAs gap (rough): {gap_eV:.2f} eV")
print(f"masses e, lh, hh (rough): {m_electron}, {m_light}, {m_heavy} m0")
print(f"reduced mass e-lh: {mr/m0:.4f} m0")
print(f"relative permittivity (rough): {eps_r}")
print(f"temperature: {temperature:.0f} K")
print(f"donor density N: {donors*1e-6:.1e} cm^-3")
print(f"acceptor density: {acceptors*1e-6:.1e} cm^-3")
print(f"peak field Fm: {Fm*1e-8:.2f} MV/cm")
print(f"depletion width W: {W*1e9:.2f} nm")
print(f"potential drop Vt, n side only: {Vt:.3f} V")
print(f"reverse bias (T=0 Fermi levels, no drop in p+ layer): {bias:.2f} V")
print(f"A: {A*1e-2:.3e} cm^-1 s^-1 V^-2")
print(f"B: {B*1e-8:.3f} MV/cm")
print(f"b = B/Fm: {b:.3f}")
print(f"peak generation: {G_peak*1e-6:.3e} cm^-3 s^-1")
print(f"leading width W Fm/B: {W_lead*1e9:.3f} nm")
print(f"exact local Weff: {W_exact*1e9:.3f} nm")
print(f"lower bound W/(b+4): {W/(b+4)*1e9:.3f} nm")
print(f"leading width too large by: {100*(W_lead/W_exact-1):.1f} %")
print(f"share generated within Weff: {100*inside:.1f} %")
print(f"local current, exact width: {J_local*1e-4:.3e} A/cm^2")
print(f"local current, leading width: {q*G_peak*W_lead*1e-4:.3e} A/cm^2")
for trial in (5, 10, 20, 50, 100):
    print(f"b={trial}: b Weff/W = {trial*width_ratio(trial):.4f},"
          f" b/(b+4) = {trial/(trial+4):.4f}")
print(f"b(1-b Weff/W) at b=400, F^2: {correction_F2:.3f}")
print(f"same, constant prefactor: {correction_F0:.3f}")
print(f"two-level transfer, numerical: {transfer:.5f}")
print(f"two-level transfer, formula: {transfer_formula:.5f}")
print(f"tunnelling path l in a uniform field Fm: {path*1e9:.2f} nm")
print(f"l/(2 Weff): {path/(2*W_exact):.3f}")
print(f"nonlocal WKB current: {J_path*1e-4:.3e} A/cm^2")
print(f"nonlocal/local current: {J_path/J_local:.4f}")
print(f"midgap-point estimate of that ratio: {J_mid/J_local:.4f}")
print(f"nonlocal effective width: {W_path*1e9:.3f} nm")
print(f"300 W junction, nonlocal loss: {100*(1-wide):.3f} %")
print(f"300 W junction, l/(2 Weff): {100*wide_loss:.3f} %")
print(f"n_i, lifetime (rough): {n_i*1e-6:.0e} cm^-3, {lifetime*1e9:.0f} ns")
print(f"thermal trap current: {J_thermal*1e-4:.2e} A/cm^2")
print(f"trap-assisted current: {J_trap*1e-4:.2e} A/cm^2")
print(f"ionizations per electron, junction-edge path, one-gap threshold: {ionizations:.4f}")
print(f"zero-temperature Fermi depth n, p side: {fermi_n/q*1e3:.0f}, {fermi_p/q*1e3:.0f} meV")
print(f"nonlocal current blocked at zero temperature, p side: {100*blocked_p:.1f} %")
print(f"nonlocal current blocked at zero temperature, n side: {100*blocked_n:.1e} %")
print(f"added by p+ depletion layer, local model only: {100*donors/acceptors:.1f} %")
print(f"two-band law, current ratio for heavy/light hole mass: {heavy_share:.4f}")
print(f"local current factor at fixed masses, gap -{narrowing*1e3:.0f} meV: {narrow_factor:.2f}")
print(f"gap slope (rough): -{gap_slope*1e3:.2f} meV/K")
print(f"local current factor at fixed masses, +{warming:.0f} K: {warm_factor:.2f}")
print("no test failed")
```

Running it gives:

```
GaAs gap (rough): 1.42 eV
masses e, lh, hh (rough): 0.067, 0.08, 0.5 m0
reduced mass e-lh: 0.0365 m0
relative permittivity (rough): 12.9
temperature: 300 K
donor density N: 1.0e+18 cm^-3
acceptor density: 2.0e+19 cm^-3
peak field Fm: 1.00 MV/cm
depletion width W: 71.29 nm
potential drop Vt, n side only: 3.564 V
reverse bias (T=0 Fermi levels, no drop in p+ layer): 2.04 V
A: 1.422e+20 cm^-1 s^-1 V^-2
B: 18.387 MV/cm
b = B/Fm: 18.387
peak generation: 1.472e+24 cm^-3 s^-1
leading width W Fm/B: 3.877 nm
exact local Weff: 3.208 nm
lower bound W/(b+4): 3.185 nm
leading width too large by: 20.8 %
share generated within Weff: 64.8 %
local current, exact width: 7.565e-02 A/cm^2
local current, leading width: 9.142e-02 A/cm^2
b=5: b Weff/W = 0.5810, b/(b+4) = 0.5556
b=10: b Weff/W = 0.7278, b/(b+4) = 0.7143
b=20: b Weff/W = 0.8388, b/(b+4) = 0.8333
b=50: b Weff/W = 0.9272, b/(b+4) = 0.9259
b=100: b Weff/W = 0.9619, b/(b+4) = 0.9615
b(1-b Weff/W) at b=400, F^2: 3.951
same, constant prefactor: 1.985
two-level transfer, numerical: 0.04321
two-level transfer, formula: 0.04321
tunnelling path l in a uniform field Fm: 14.20 nm
l/(2 Weff): 2.213
nonlocal WKB current: 4.824e-03 A/cm^2
nonlocal/local current: 0.0638
midgap-point estimate of that ratio: 0.0753
nonlocal effective width: 2.266 nm
300 W junction, nonlocal loss: 0.735 %
300 W junction, l/(2 Weff): 0.738 %
n_i, lifetime (rough): 2e+06 cm^-3, 1 ns
thermal trap current: 1.14e-09 A/cm^2
trap-assisted current: 4.98e-03 A/cm^2
ionizations per electron, junction-edge path, one-gap threshold: 0.0264
zero-temperature Fermi depth n, p side: 54, 51 meV
nonlocal current blocked at zero temperature, p side: 20.3 %
nonlocal current blocked at zero temperature, n side: 6.3e-11 %
added by p+ depletion layer, local model only: 5.0 %
two-band law, current ratio for heavy/light hole mass: 0.0069
local current factor at fixed masses, gap -50 meV: 2.79
gap slope (rough): -0.45 meV/K
local current factor at fixed masses, +50 K: 1.59
no test failed
```
